# Why the A2 lone-pair combination of a D2d tetraamide is metal-nonbonding: a program that tests the result

```python
# Result under test: in a D2d tetraamide M(NR2)4 whose nitrogen p lone pairs
# are perpendicular to the dihedral mirror planes, the lone pairs span A2+B1+E
# and the A2 combination couples to no metal s, p or d function.
# Symbols: theta = polar angle of the upper M-N bonds from the S4 axis z;
# b = bond directions; u = lone-pair directions; twist = rotation of an amide
# about its M-N bond; sense = sign of that rotation at each nitrogen.
# S_p, S_d, S_f = pi overlaps of one nitrogen p with a metal p, d, f function.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, k, e
from pyscf import gto, scf, lib

lib.num_threads(1)
EV = physical_constants['Hartree energy in eV'][0]
BOHR_NM = physical_constants['Bohr radius'][0] * 1e9
rng = np.random.default_rng(4)


def frame(theta, twist=0.0, sense=(1, 1, 1, 1)):
    """Bond and lone-pair unit vectors; order: two upper N, two lower N."""
    az = np.radians([45.0, 225.0, 135.0, 315.0])
    pol = np.array([theta, theta, np.pi - theta, np.pi - theta])
    b = np.column_stack([np.sin(pol) * np.cos(az),
                         np.sin(pol) * np.sin(az), np.cos(pol)])
    t = np.column_stack([-np.sin(az), np.cos(az), np.zeros(4)])
    s = np.array(sense)[:, None]
    return b, np.cos(twist) * t + s * np.sin(twist) * np.cross(b, t)


theta = np.radians(55.0)
r_mn = 0.190 / BOHR_NM
r_nh = 0.101 / BOHR_NM
hnh = np.radians(112.0)
twist = np.radians(20.0)
D2, S4 = (1, 1, 1, 1), (1, 1, -1, -1)
b, u = frame(theta)

# ---- group generated from S4 and C2', characters by explicit action ----
s4_op = np.array([[0, -1, 0], [1, 0, 0], [0, 0, -1]])
c2x_op = np.diag([1, -1, -1])
group = [np.eye(3, dtype=int)]
for g in group:
    for gen in (s4_op, c2x_op):
        new = gen @ g
        if not any(np.array_equal(new, h) for h in group):
            group.append(new)
assert len(group) == 8


def op_class(g):
    if np.trace(g) == 3:
        return 0                       # identity
    if round(np.linalg.det(g)) == -1:
        return 1 if np.trace(g) == -1 else 4   # S4 or mirror
    return 2 if g[2, 2] == 1 else 3    # C2 or C2'


table = {'A1': [1, 1, 1, 1, 1], 'A2': [1, 1, 1, -1, -1],
         'B1': [1, -1, 1, 1, -1], 'B2': [1, -1, 1, -1, 1],
         'E': [2, 0, -2, 0, 0]}


def reduce_rep(chars):
    out = {}
    for name, row in table.items():
        n = sum(row[op_class(g)] * c for g, c in zip(group, chars)) / 8
        assert abs(n - round(n)) < 1e-7
        out[name] = int(round(n))
    return out


def lone_pair_matrix(g):
    same_site = np.linalg.norm(b[:, None] - (b @ g.T)[None], axis=2) < 1e-8
    return same_site * (u @ (u @ g.T).T)


lp_mats = [lone_pair_matrix(g) for g in group]
lp_chars = [np.trace(m) for m in lp_mats]
lp_irreps = reduce_rep(lp_chars)
assert lp_irreps == {'A1': 0, 'A2': 1, 'B1': 1, 'B2': 0, 'E': 1}

L_coef = {'A2': np.array([1, 1, 1, 1]) / 2,
          'B1': np.array([1, 1, -1, -1]) / 2,
          'E': np.array([1, -1, 0, 0]) / np.sqrt(2)}
for name in ('A2', 'B1'):
    v = sum(table[name][op_class(g)] * m[:, 0]
            for g, m in zip(group, lp_mats))
    v = v / np.linalg.norm(v)
    assert np.allclose(v, L_coef[name])

shell_irreps = []
pts = rng.normal(size=(60, 3))
for l in range(4):
    one = gto.M(atom='Ti 0 0 0', basis={'Ti': [[l, [0.3, 1.0]]]}, verbose=0)
    f0 = one.eval_gto('GTOval_sph', pts)
    chars = [np.trace(np.linalg.lstsq(
        f0, one.eval_gto('GTOval_sph', pts @ g), rcond=None)[0])
        for g in group]
    shell_irreps.append(reduce_rep(chars))
assert [s['A2'] for s in shell_irreps] == [0, 0, 0, 1]

# ---- true overlap integrals against the angular formulas ----
model_basis = {'Ti': [[l, [0.2, 1.0]] for l in range(4)],
               'N': [[1, [0.3, 1.0]]]}


def metal_n_overlap(directions):
    atoms = [('Ti', (0, 0, 0))] + [('N', tuple(r_mn * d)) for d in directions]
    m = gto.M(atom=atoms, unit='Bohr', basis=model_basis, verbose=0,
              spin=len(directions) % 2)
    return m.intor('int1e_ovlp')[:16, 16:].reshape(16, -1, 3)


axis = metal_n_overlap(np.array([[0.0, 0.0, 1.0]]))[:, 0, 0]
S_p, S_d, S_f = axis[1], axis[7], axis[13]


def group_overlap(th, coef, tw=0.0, sense=D2):
    bb, uu = frame(th, tw, sense)
    return np.einsum('mix,ix,i->m', metal_n_overlap(bb), uu, coef)


for th in np.radians([40.0, 55.0, 70.0]):
    s2 = np.sin(2 * th)
    a2 = group_overlap(th, L_coef['A2'])
    assert np.max(np.abs(a2[:9])) < 1e-11
    want = np.zeros(7)
    want[5] = -np.sqrt(10) / 2 * s2 * S_f
    assert np.allclose(a2[9:], want, atol=1e-10)
    b1 = group_overlap(th, L_coef['B1'])
    assert np.isclose(b1[8], -2 * np.sin(th) * S_d, atol=1e-10)
    ee = group_overlap(th, L_coef['E'])
    assert np.isclose((ee[2] - ee[1]) / np.sqrt(2),
                      np.sqrt(2) * S_p, atol=1e-10)
    assert np.isclose((ee[5] - ee[7]) / np.sqrt(2),
                      np.sqrt(2) * np.cos(th) * S_d, atol=1e-10)
    for tw in np.radians([5.0, 20.0]):
        same = group_overlap(th, L_coef['A2'], tw, D2)
        want = np.zeros(9)
        want[3] = 2 * np.sin(th) * np.sin(tw) * S_p
        want[4] = -s2 * np.sin(tw) * S_d
        assert np.allclose(same[:9], want, atol=1e-10)
        alt = group_overlap(th, L_coef['A2'], tw, S4)
        want = np.zeros(9)
        want[6] = np.sqrt(3) * s2 * np.sin(tw) * S_d
        assert np.allclose(alt[:9], want, atol=1e-10)

# rank of the coupling of 4 sigma + 4 pi ligand functions to metal s, p, d
s_all = metal_n_overlap(b)[:9]
coupling = np.hstack([np.einsum('mix,ix->mi', s_all, b),
                      np.einsum('mix,ix->mi', s_all, u)])
_, sing, vt = np.linalg.svd(coupling)
rank = int(np.sum(sing > 1e-8))
assert rank == 7 and sing[6] > 1e-3
assert np.isclose(abs(vt[7, 4:] @ L_coef['A2']), 1.0, atol=1e-8)

# ---- Ti(NH2)4 by restricted Hartree-Fock ----
ti_basis = gto.basis.load('def2-svp', 'Ti') + [[3, [0.8, 1.0]]]
basis = {'Ti': ti_basis, 'N': 'def2-svp', 'H': '6-31g'}
fn_names = {0: ['s'], 1: ['x', 'y', 'z'],
            2: ['xy', 'yz', 'z2', 'xz', 'x2-y2'], 3: ['f'] * 7}


class Amide:
    def __init__(self, tw=0.0, sense=D2):
        bb, uu = frame(theta, tw, sense)
        w = np.cross(bb, uu)
        atoms = [('Ti', (0, 0, 0))] + [('N', tuple(r_mn * d)) for d in bb]
        for i in range(4):
            for sg in (1, -1):
                h = r_mn * bb[i] + r_nh * (np.cos(hnh / 2) * bb[i]
                                           + sg * np.sin(hnh / 2) * w[i])
                atoms.append(('H', tuple(h)))
        self.mol = gto.M(atom=atoms, unit='Bohr', basis=basis, verbose=0)
        mf = scf.RHF(self.mol)
        mf.conv_tol, mf.max_cycle = 1e-10, 100
        self.energy = mf.kernel()
        assert mf.converged
        self.S, self.F = mf.get_ovlp(), mf.get_fock()
        self.eps, self.C = mf.mo_energy, mf.mo_coeff
        self.nocc = self.mol.nelectron // 2
        n = self.mol.nao
        self.ti_l = np.full(n, -1)
        self.ti_name = np.array([''] * n, dtype='<U6')
        loc, first_p = self.mol.ao_loc_nr(), {}
        for sh in range(self.mol.nbas):
            at, l = self.mol.bas_atom(sh), self.mol.bas_angular(sh)
            if at == 0:
                self.ti_l[loc[sh]:loc[sh + 1]] = l
                self.ti_name[loc[sh]:loc[sh + 1]] = (
                    fn_names[l] * self.mol.bas_nctr(sh))
            elif at <= 4 and l == 1:
                first_p.setdefault(at, loc[sh])
        self.L = {}
        for name, coef in L_coef.items():
            v = np.zeros(n)
            for i in range(4):
                v[first_p[i + 1]:first_p[i + 1] + 3] = coef[i] * uu[i]
            self.L[name] = v / np.sqrt(v @ self.S @ v)
        self.spd = (self.ti_l >= 0) & (self.ti_l <= 2)

    def track(self, name, removed_l=None):
        """Occupied level with the largest share of a lone-pair pattern."""
        if removed_l is None:
            eps, C, S, L = self.eps, self.C, self.S, self.L[name]
        else:
            kp = np.where(self.ti_l != removed_l)[0]
            S, L = self.S[np.ix_(kp, kp)], self.L[name][kp]
            eps, C = eigh(self.F[np.ix_(kp, kp)], S)
        ov = (L @ S @ C[:, :self.nocc]) ** 2
        j = int(np.argmax(ov))
        near = np.abs(eps[:self.nocc] - eps[j]) < 1e-5
        return eps[j], C[:, j], ov[near].sum(), j

    def ti_pop(self, c):
        gross = c * (self.S @ c)
        return [100 * gross[self.ti_l == l].sum() for l in range(4)]


ref = Amide()
level = {name: ref.track(name) for name in L_coef}
c_a2 = level['A2'][1]
leak_s = np.max(np.abs((ref.S @ c_a2)[ref.spd]))
leak_f = np.max(np.abs((ref.F @ c_a2)[ref.spd]))
assert leak_s < 1e-5 and leak_f < 1e-4
for name in ('B1', 'E'):
    assert np.max(np.abs((ref.S @ level[name][1])[ref.spd])) > 1e-2
r = rng.normal(size=(50, 3)) * 2.5
for g in group:
    here = ref.mol.eval_gto('GTOval_sph', r) @ c_a2
    there = ref.mol.eval_gto('GTOval_sph', r @ g.T) @ c_a2
    assert np.allclose(there, table['A2'][op_class(g)] * here, atol=1e-5)

# delete metal functions from the converged Fock matrix
shift = {(n, l): (ref.track(n, l)[0] - level[n][0]) * EV
         for n, l in (('A2', 2), ('B1', 2), ('A2', 3))}
assert abs(shift['A2', 2]) < 1e-4
assert shift['B1', 2] > 0.1
assert shift['A2', 3] > 1e-5

# twisted molecules: only the predicted metal functions may enter
twisted = {}
for label, sense, allowed in (('D2', D2, ['z', 'xy']),
                              ('S4', S4, ['s', 'z2'])):
    m = Amide(twist, sense)
    en, c, share, _ = m.track('A2')
    ov = np.abs(m.S @ c)
    ok = np.isin(m.ti_name, allowed)
    assert ov[m.spd & ~ok].max() < 1e-5
    assert ov[m.spd & ok].max() > 1e-3
    twisted[label] = ((m.energy - ref.energy) * EV,
                      (en - level['A2'][0]) * EV, m.ti_pop(c), share)

# ---- printed numbers ----
print('Lone-pair characters (E, S4, C2, C2p, sigma_d):',
      [int(round(next(c for g, c in zip(group, lp_chars)
                      if op_class(g) == q))) for q in range(5)])
print('Lone-pair irreps:', {n: q for n, q in lp_irreps.items() if q})
for l, s in enumerate(shell_irreps):
    print(f'Metal {"spdf"[l]} irreps:', {n: q for n, q in s.items() if q})
print(f'Rank of 8 ligand functions on metal s,p,d: {rank}')
print(f'Largest donated electron count: {2 * rank}')
print(f'Polar angle theta: {np.degrees(theta):.1f} deg')
print(f'Ti-N distance: {r_mn * BOHR_NM:.3f} nm')
print(f'N-H distance: {r_nh * BOHR_NM:.3f} nm')
print(f'H-N-H angle: {np.degrees(hnh):.1f} deg')
print('Angular factors at this theta (multiply S_l,pi):')
print(f'  A2 with f z(x2-y2): {-np.sqrt(10)/2*np.sin(2*theta):.4f}')
print(f'  B1 with d x2-y2: {-2*np.sin(theta):.4f}')
print(f'  E with p: {np.sqrt(2):.4f}; '
      f'E with d: {np.sqrt(2)*np.cos(theta):.4f}')
print(f'Basis functions: {ref.mol.nao}; occupied orbitals: {ref.nocc}')
print(f'RHF total energy: {ref.energy:.6f} hartree')
for name in ('A2', 'B1', 'E'):
    en, c, share, j = level[name]
    p = ref.ti_pop(c)
    print(f'{name} level: {en*EV:.3f} eV; lone-pair share {share:.3f}')
    print(f'  Ti populations s,p,d,f: {p[0]:.2f}, {p[1]:.2f}, '
          f'{p[2]:.2f}, {p[3]:.2f} percent')
print(f'Occupied orbitals above A2: {ref.nocc - 1 - level["A2"][3]}')
print(f'HOMO energy: {ref.eps[ref.nocc-1]*EV:.3f} eV')
print(f'A2 largest overlap with a Ti s,p,d function: {leak_s:.1e}')
print(f'A2 largest Fock element with Ti s,p,d: {leak_f:.1e} hartree')
print(f'A2 shift on deleting Ti d: {abs(shift["A2", 2]):.6f} eV')
print(f'B1 shift on deleting Ti d: {shift["B1", 2]:.3f} eV')
print(f'A2 shift on deleting Ti f: {shift["A2", 3]:.4f} eV')
print(f'Twist angle: {np.degrees(twist):.1f} deg')
print(f'Twist factors D2: p_z {2*np.sin(theta)*np.sin(twist):.4f}, '
      f'd_xy {-np.sin(2*theta)*np.sin(twist):.4f}')
print(f'Twist factor S4: d_z2 '
      f'{np.sqrt(3)*np.sin(2*theta)*np.sin(twist):.4f}')
for label, (de, dl, p, share) in twisted.items():
    print(f'{label} twist: total energy change {de:.4f} eV')
    print(f'  A2-derived level shift {dl:.4f} eV; share {share:.3f}')
    print(f'  Ti populations s,p,d,f: {p[0]:.2f}, {p[1]:.2f}, '
          f'{p[2]:.2f}, {p[3]:.2f} percent')
print(f'kT at 350 K: {k * 350 / e:.4f} eV')
print('PASS')
```

It prints:

```
Lone-pair characters (E, S4, C2, C2p, sigma_d): [4, 0, 0, 0, -2]
Lone-pair irreps: {'A2': 1, 'B1': 1, 'E': 1}
Metal s irreps: {'A1': 1}
Metal p irreps: {'B2': 1, 'E': 1}
Metal d irreps: {'A1': 1, 'B1': 1, 'B2': 1, 'E': 1}
Metal f irreps: {'A1': 1, 'A2': 1, 'B2': 1, 'E': 2}
Rank of 8 ligand functions on metal s,p,d: 7
Largest donated electron count: 14
Polar angle theta: 55.0 deg
Ti-N distance: 0.190 nm
N-H distance: 0.101 nm
H-N-H angle: 112.0 deg
Angular factors at this theta (multiply S_l,pi):
  A2 with f z(x2-y2): -1.4858
  B1 with d x2-y2: -1.6383
  E with p: 1.4142; E with d: 0.8112
Basis functions: 110; occupied orbitals: 29
RHF total energy: -1070.641801 hartree
A2 level: -9.123 eV; lone-pair share 0.783
  Ti populations s,p,d,f: 0.00, 0.00, 0.00, 0.72 percent
B1 level: -11.302 eV; lone-pair share 0.637
  Ti populations s,p,d,f: 0.00, 0.00, 16.37, 0.00 percent
E level: -10.359 eV; lone-pair share 0.676
  Ti populations s,p,d,f: -0.00, 7.42, 3.26, 0.22 percent
Occupied orbitals above A2: 0
HOMO energy: -9.123 eV
A2 largest overlap with a Ti s,p,d function: 3.9e-12
A2 largest Fock element with Ti s,p,d: 1.4e-12 hartree
A2 shift on deleting Ti d: 0.000002 eV
B1 shift on deleting Ti d: 1.225 eV
A2 shift on deleting Ti f: 0.0511 eV
Twist angle: 20.0 deg
Twist factors D2: p_z 0.5603, d_xy -0.3214
Twist factor S4: d_z2 0.5567
D2 twist: total energy change -0.0328 eV
  A2-derived level shift -0.2196 eV; share 0.759
  Ti populations s,p,d,f: 0.00, 1.67, 0.80, 0.63 percent
S4 twist: total energy change -0.1324 eV
  A2-derived level shift -0.2833 eV; share 0.753
  Ti populations s,p,d,f: 0.00, 0.00, 3.10, 0.61 percent
kT at 350 K: 0.0302 eV
PASS
```
